# Radial Dirac functions near a point nucleus: exponent and component ratio: a numerical check

```python
"""Start of the radial Dirac functions at a point nucleus.

Result under test: for V = -Z/r + (regular part) and Z*alpha < |kappa|,
the solution with finite Coulomb energy starts as
    P, Q ~ r**gamma,  gamma = sqrt(kappa**2 - (Z*alpha)**2),
    Q/P -> (gamma + kappa)/(Z*alpha),
so |Q| > |P| near r = 0 exactly when kappa > 0.

P, Q   : upper and lower radial functions, spinor = (P chi_k, i Q chi_-k)/r
kappa  : (sigma.L + 1) chi_kappa = -kappa chi_kappa
energy : energy without the rest energy, hartree; lengths in bohr
c      : speed of light in atomic units, 1/alpha
"""
import numpy as np
import sympy as sp
from scipy import constants
from scipy.integrate import simpson, solve_ivp
from scipy.optimize import brentq

alpha = constants.fine_structure
c = 1.0 / alpha
bohr_in_fm = constants.physical_constants["Bohr radius"][0] * 1e15


def gamma_of(Z, kappa):
    return np.sqrt(kappa**2 - (Z * alpha)**2)


def ratio_formula(Z, kappa):
    return (gamma_of(Z, kappa) + kappa) / (Z * alpha)


def integrate(Z, kappa, energy, r_start, r_end, start, screening=0.0):
    """Solve the radial equations in ln r; return a function r -> (P, Q)."""
    def rhs(t, y):
        r = np.exp(t)
        kinetic = (energy * r + Z * np.exp(-screening * r)) / c
        return [-kappa * y[0] + (2 * c * r + kinetic) * y[1],
                kappa * y[1] - kinetic * y[0]]
    solution = solve_ivp(rhs, (np.log(r_start), np.log(r_end)), start,
                         method="DOP853", rtol=1e-12, atol=1e-14,
                         max_step=0.1, dense_output=True)
    assert solution.success
    return lambda r: solution.sol(np.log(r))


# --- Radial equations: apply sigma.p to explicit Cartesian spinors ---
x, y, z = sp.symbols("x y z", real=True)
s = sp.symbols("s", positive=True)
radius = sp.sqrt(x**2 + y**2 + z**2)
pauli = [sp.Matrix([[0, 1], [1, 0]]), sp.Matrix([[0, -sp.I], [sp.I, 0]]),
         sp.Matrix([[1, 0], [0, -1]])]
sigma_r = (x * pauli[0] + y * pauli[1] + z * pauli[2]) / radius
chi = {-1: sp.Matrix([1, 0]), -2: sp.Matrix([(x + sp.I * y) / radius, 0])}
for k in (1, 2):
    chi[k] = -sigma_r * chi[-k]
trial = s**2 * sp.exp(-s)
point = {x: 0.3, y: 0.7, z: -0.4}
for k in (-2, -1, 1, 2):
    spinor = (trial / s).subs(s, radius) * chi[k]
    applied = sp.zeros(2, 1)
    for matrix, coordinate in zip(pauli, (x, y, z)):
        applied += -sp.I * matrix * spinor.diff(coordinate)
    radial = ((sp.diff(trial, s) + k * trial / s) / s).subs(s, radius)
    difference = (applied - sp.I * radial * chi[-k]).subs(point)
    assert all(abs(complex(sp.N(entry))) < 1e-12 for entry in difference)

# --- Exponent and ratio from generic data, which favour no exponent ---
print("alpha =", f"{alpha:.9f}", " c =", f"{c:.6f} a.u.")
print("Start of the solution, measured at r = 1e-12 bohr:")
print("  Z  kappa  exponent  gamma     Q/P measured  Q/P formula")
for Z, kappa in [(1, 1), (80, 1), (80, 2), (80, -1), (80, -2), (120, 1)]:
    wave = integrate(Z, kappa, -0.1 * Z**2, 1e-24, 1e-11, [0.0, 1.0])
    P_a, Q_a = wave(1e-13)
    P_b, Q_b = wave(1e-12)
    exponent_P = np.log(P_b / P_a) / np.log(10.0)
    exponent_Q = np.log(Q_b / Q_a) / np.log(10.0)
    g = gamma_of(Z, kappa)
    expected = ratio_formula(Z, kappa)
    assert abs(exponent_P - g) < 1e-6 and abs(exponent_Q - g) < 1e-6
    assert abs(Q_b / P_b / expected - 1) < 1e-6
    assert (abs(Q_b) > abs(P_b)) == (kappa > 0)
    print(f"{Z:4d} {kappa:4d}   {exponent_P:.6f}  {g:.6f}"
          f"  {Q_b / P_b:12.6f}  {expected:12.6f}")

# --- Energy and screening must not change the leading ratio ---
print("Z = 80, kappa = 1, other energies and a screened potential:")
for energy, screening in [(-900.0, 0.0), (5000.0, 0.0), (-900.0, 5.0)]:
    wave = integrate(80, 1, energy, 1e-24, 1e-11, [0.0, 1.0], screening)
    P_b, Q_b = wave(1e-12)
    assert abs(Q_b / P_b / ratio_formula(80, 1) - 1) < 1e-6
    print(f"  energy {energy:7.1f} hartree, screening {screening:.1f}"
          f" /bohr: Q/P = {Q_b / P_b:.6f}")

# --- The other solution, and the constant P1 Q2 - Q1 P2 ---
Z, kappa = 80, 1
g = gamma_of(Z, kappa)
wave = integrate(Z, kappa, -900.0, 1e-8, 1e-20, [1.0, 1.0])
P_a, Q_a = wave(1e-19)
P_b, Q_b = wave(1e-20)
singular_exponent = -np.log(P_b / P_a) / np.log(10.0)
assert abs(singular_exponent + g) < 1e-6
assert abs(Q_b / P_b - (kappa - g) / (Z * alpha)) < 1e-6
print(f"Singular solution: exponent = {singular_exponent:.6f}")
first = integrate(Z, kappa, -900.0, 1e-3, 0.05, [1.0, 0.0])
second = integrate(Z, kappa, -900.0, 1e-3, 0.05, [0.0, 1.0])
for r in (0.003, 0.01, 0.05):
    P1, Q1 = first(r)
    P2, Q2 = second(r)
    assert abs(P1 * Q2 - Q1 * P2 - 1) < 1e-8
Z_half = np.sqrt(3.0) / (2 * alpha)
assert abs(gamma_of(Z_half, 1) - 0.5) < 1e-12
print(f"gamma = 1/2 for |kappa| = 1 at Z = {Z_half:.2f}")

# --- Bound 2p1/2 state of the one-electron ion with Z = 80 ---
r_match, r_far = 4.0 / Z, 60.0 / Z


def mismatch(energy):
    outer = integrate(Z, kappa, energy, r_far, r_match, [1.0, 0.0])(r_match)
    inner = integrate(Z, kappa, energy, 1e-14, r_match, [0.0, 1.0])(r_match)
    determinant = inner[0] * outer[1] - inner[1] * outer[0]
    return determinant / (np.linalg.norm(inner) * np.linalg.norm(outer))


energy = brentq(mismatch, -1000.0, -820.0, xtol=1e-10)
closed_energy = c**2 * (1 / np.sqrt(1 + (Z * alpha / (1 + g))**2) - 1)
assert abs(energy / closed_energy - 1) < 1e-8
inward = integrate(Z, kappa, energy, r_far, 1e-4, [1.0, 0.0])
outward = integrate(Z, kappa, energy, 1e-14, r_match, [0.0, 1.0])
print("2p1/2 state, Z = 80, point nucleus:")
print(f"  Z alpha = {Z * alpha:.6f}, gamma = {g:.6f}")
print(f"  energy without rest energy = {energy:.5f} hartree")

# --- First terms of P/Q, also from the solution integrated inward ---
# Its starting data do not use r = 0, but its energy was fixed by matching
# to the solution that is regular there.
R0 = Z * alpha / (kappa + g)
R1 = (2 * c + energy / c * (1 + R0**2)) / (2 * g + 1)
P_b, Q_b = inward(1e-4)
# The neglected quadratic term of P/Q is about 2e-5 at this radius.
assert abs(P_b / Q_b - (R0 + R1 * 1e-4)) < 1e-4
print(f"  P/Q at 1e-4 bohr, integrated from outside = {P_b / Q_b:.5f}")
print(f"  R0 + R1 r there = {R0 + R1 * 1e-4:.5f}")
print(f"  R0 = {R0:.6f}, R1 = {R1:.4f} /bohr")
P_a, Q_a = outward(1e-5)
P_b, Q_b = outward(2e-5)
slope = (P_b / Q_b - P_a / Q_a) / 1e-5
assert abs(slope / R1 - 1) < 2e-3

# --- Sum of the power series against the integrated solution ---
A = np.array([[-kappa, Z * alpha], [-Z * alpha, kappa]])
B = np.array([[0.0, 2 * c + energy / c], [-energy / c, 0.0]])
coefficient = np.array([Z * alpha, g + kappa])
series = coefficient.copy()
for n in range(1, 80):
    step_matrix = (g + n) * np.eye(2) - A
    assert abs(np.linalg.det(step_matrix) / (n * (n + 2 * g)) - 1) < 1e-10
    coefficient = np.linalg.solve(step_matrix, B @ coefficient) * r_match
    series += coefficient
P_b, Q_b = outward(r_match)
assert abs(series[1] / series[0] - Q_b / P_b) < 1e-8

# --- Normalization, crossover radius, node and probability shares ---
scale = outward(r_match)[0] / inward(r_match)[0]


def weights(wave, r_low, r_high, factor=1.0):
    t = np.linspace(np.log(r_low), np.log(r_high), 4001)
    values = factor * wave(np.exp(t))
    return np.array([simpson(v**2 * np.exp(t), x=t) for v in values])


total = weights(outward, 1e-10, r_match) + weights(inward, r_match, r_far,
                                                   scale)
norm = total.sum()
share_Q = total[1] / norm
# Virial theorem of the pure Coulomb field checks the quadrature.
assert abs(share_Q + energy / (2 * c**2)) < 1e-6


def crossover(wave, r_high):
    return brentq(lambda r: wave(r)[0] - wave(r)[1], 1e-7, r_high,
                  xtol=1e-13)


r_cross = crossover(outward, 0.03)
estimate = (1 - R0) / R1
assert abs(estimate / r_cross - 1) < 0.2  # only a first-order estimate
inside = weights(outward, 1e-10, r_cross)
node = brentq(lambda r: inward(r)[1], 0.01, 0.3)
print("  r (bohr)    P (bohr^-1/2)  Q (bohr^-1/2)  Q/P")
for r in (1e-6, 1e-4, 1e-3, 1e-2, 5e-2):
    P_b, Q_b = outward(r) / np.sqrt(norm)
    print(f"  {r:.1e}   {P_b:.5e}    {Q_b:.5e}   {Q_b / P_b:.5f}")
print(f"  P = Q at r = {r_cross:.6f} bohr = {r_cross * bohr_in_fm:.1f} fm")
print(f"  same in reduced Compton wavelengths = {r_cross * c:.4f}")
print(f"  first-order estimate of that radius = {estimate:.6f} bohr")
print(f"  node of Q at r = {node:.5f} bohr")
print(f"  share of Q in the whole norm = {100 * share_Q:.4f} %")
print(f"  probability inside P = Q radius = {100 * inside.sum() / norm:.5f} %")
print(f"  share of Q inside that radius = "
      f"{100 * inside[1] / inside.sum():.2f} %")

# --- Light-atom limit of the crossover radius ---
print("Z = 1, radius of P = Q in reduced Compton wavelengths:")
for k, light_energy in [(1, -1 / 8), (2, -1 / 18)]:
    wave = integrate(1, k, light_energy, 1e-16, 0.1, [0.0, 1.0])
    light_cross = crossover(wave, 0.05) * c
    # Corrections to the limit are of relative size Z*alpha.
    assert abs(light_cross / (k + 0.5) - 1) < 0.01
    print(f"  kappa = {k}: {light_cross:.5f}, limit {k + 0.5:.1f}")

print("finished without a failed check")
```

Running it gives:

```
alpha = 0.007297353  c = 137.035999 a.u.
Start of the solution, measured at r = 1e-12 bohr:
  Z  kappa  exponent  gamma     Q/P measured  Q/P formula
   1    1   0.999973  0.999973    274.068343    274.068350
  80    1   0.811906  0.811906      3.103704      3.103704
  80    2   1.912901  1.912901      6.702604      6.702604
  80   -1   0.811906  0.811906     -0.322196     -0.322196
  80   -2   1.912901  1.912901     -0.149196     -0.149196
 120    1   0.482888  0.482888      1.693408      1.693408
Z = 80, kappa = 1, other energies and a screened potential:
  energy  -900.0 hartree, screening 0.0 /bohr: Q/P = 3.103704
  energy  5000.0 hartree, screening 0.0 /bohr: Q/P = 3.103704
  energy  -900.0 hartree, screening 5.0 /bohr: Q/P = 3.103704
Singular solution: exponent = -0.811906
gamma = 1/2 for |kappa| = 1 at Z = 118.68
2p1/2 state, Z = 80, point nucleus:
  Z alpha = 0.583788, gamma = 0.811906
  energy without rest energy = -904.84778 hartree
  P/Q at 1e-4 bohr, integrated from outside = 0.33238
  R0 + R1 r there = 0.33236
  R0 = 0.322196, R1 = 101.6778 /bohr
  r (bohr)    P (bohr^-1/2)  Q (bohr^-1/2)  Q/P
  1.0e-06   3.10291e-04    9.62749e-04   3.10273
  1.0e-04   1.33813e-02    4.02591e-02   3.00861
  1.0e-03   1.05485e-01    2.47942e-01   2.35049
  1.0e-02   1.44289e+00    9.48452e-01   0.65733
  5.0e-02   3.97049e+00    1.84406e-01   0.04644
  P = Q at r = 0.006053 bohr = 320.3 fm
  same in reduced Compton wavelengths = 0.8294
  first-order estimate of that radius = 0.006666 bohr
  node of Q at r = 0.06576 bohr
  share of Q in the whole norm = 2.4092 %
  probability inside P = Q radius = 0.29425 %
  share of Q inside that radius = 61.28 %
Z = 1, radius of P = Q in reduced Compton wavelengths:
  kappa = 1: 1.49179, limit 1.5
  kappa = 2: 2.49240, limit 2.5
finished without a failed check
```
